# Fringing capacitance of two thin discs from Kirchhoff's formula: a numerical check

```python
"""
Result under test: two thin coaxial discs of radius a and separation d << a,
in a homogeneous dielectric eps filling all space, have the capacitance
    C = eps*(pi*a^2/d + a*(ln(16*pi*a/d) - 1))        (Kirchhoff),
so fringing adds the fraction F = (d/(pi*a))*(ln(16*pi*a/d) - 1).
Symbols: kappa = d/a; eps_r = relative permittivity; V = voltage between
the plates; delta = width of a strip along the rim; t = metal thickness.
Independent roads: Coulomb sums over charged rings, Love's integral equation.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import ellipe, ellipkm1, j0, j1, roots_legendre


def kirchhoff_fraction(kappa):
    return kappa / np.pi * (np.log(16 * np.pi / kappa) - 1)


def love_fraction(kappa, eps_r=None):
    """Fringing fraction from Love's equation.
    eps_r=None: homogeneous medium. Otherwise the discs lie on the two faces
    of an unbounded film of relative permittivity eps_r with air outside;
    repeated images at distances n*d then enter the kernel."""
    x, w = roots_legendre(int(16 / kappa))
    gap2 = (x[:, None] - x[None, :]) ** 2
    beta = 0.0 if eps_r is None else (eps_r - 1) / (eps_r + 1)
    mean_eps = 1.0 if eps_r is None else (1 + 1 / eps_r) / 2
    kernel = np.zeros_like(gap2)
    n, strength = 1, 1 + beta
    while abs(strength) > 1e-12:
        kernel += strength * n * kappa / ((n * kappa) ** 2 + gap2) / np.pi
        strength *= -beta
        n += 1
    f = np.linalg.solve(np.eye(len(x)) - kernel * w[None, :], np.ones(len(x)))
    return 2 * mean_eps * np.dot(w, f) / (np.pi / kappa) - 1


def ring_fraction(kappa, panels=400):
    """Fringing fraction from Coulomb's law: annuli of uniform charge, with
    the potential +-V/2 imposed at the middle of each annulus."""
    edges = 1 - (1 - np.linspace(0, 1, panels + 1)) ** 3
    mid = (edges[1:] + edges[:-1]) / 2
    half = (edges[1:] - edges[:-1]) / 2
    u, w = roots_legendre(12)
    u, w = (u + 1) / 2, w / 2
    offset = np.concatenate([-u ** 2, u ** 2])
    weight = np.concatenate([2 * u * w, 2 * u * w])
    source = mid[:, None] + half[:, None] * offset
    measure = half[:, None] * weight * source
    r = mid[:, None, None]

    def potential(z):
        far2 = (r + source) ** 2 + z ** 2
        near2 = (r - source) ** 2 + z ** 2
        return np.sum(measure * ellipkm1(near2 / far2) / np.sqrt(far2),
                      axis=2) / np.pi

    sigma = np.linalg.solve(potential(0.0) - potential(kappa),
                            np.full(panels, 0.5))
    area = np.pi * (edges[1:] ** 2 - edges[:-1] ** 2)
    return np.dot(sigma, area) / (np.pi / kappa) - 1


# Inputs of the example
a_um, d_um, eps_r, t_um = 50.0, 1.0, 3.9, 0.2
radius_error_um, bias_V, breakdown_MVcm = 0.1, 1.0, 10.0
electron_density = 1.8e29            # m^-3, rough value for aluminium
kappa = d_um / a_um

# Whole formula against two calculations that do not assume a thin gap
F = kirchhoff_fraction(kappa)
F_love = love_fraction(kappa)
F_ring = ring_fraction(kappa)
assert abs(F_ring - F_love) < 4e-4   # finite number of rings
assert abs(F - F_love) < 1e-3        # higher terms in d/a
assert 0.043 < F < 0.044

# Remainder must fall nearly as (d/a)^2, slowed by the squared logarithm
kappas = [0.08, 0.04, 0.02, 0.01]
remainders = [love_fraction(k) - kirchhoff_fraction(k) for k in kappas]
falls = [remainders[i] / remainders[i + 1] for i in range(3)]
assert all(2.9 < q < 4.0 for q in falls)

# Outer-face density at r = a/2 (a = V = eps = 1) from the Hankel solution
r_test, z_test = 0.5, 0.01
k = np.linspace(0, 3000, 300001)
field_hankel = 0.5 * trapezoid(k * j0(k * r_test) * j1(k)
                               * np.exp(-k * z_test), k)
field_formula = ellipe(r_test ** 2) / (np.pi * (1 - r_test ** 2))
assert abs(field_hankel / field_formula - 1) < 5e-3   # finite height z_test

# Outer-face charge up to a distance delta from the rim
delta = 1e-4
y_max = -np.log(1 - (1 - delta) ** 2)
outer_numeric = quad(lambda y: ellipe(1 - np.exp(-y)), 0, y_max)[0]
outer_formula = np.log(8 / delta) - 2
assert abs(outer_numeric - outer_formula) < 1e-3      # order delta*ln(delta)

# Rim strip: invert Maxwell's map on both faces (lengths in units of d)
strip = 1e4


def strip_position(v):
    return (np.exp(v) - 1 - v) / (2 * np.pi) - strip


u_inner = brentq(strip_position, -1e5, -1)
u_outer = brentq(strip_position, 1, 30)
inner_charge, outer_charge = -u_inner / (2 * np.pi), u_outer / (2 * np.pi)
assert abs(inner_charge - strip - 1 / (2 * np.pi)) < 1e-6
assert abs(outer_charge - np.log(2 * np.pi * strip) / (2 * np.pi)) < 1e-4

# Finite metal thickness: rim map with two right-angled corners
t_rel = t_um / d_um


def thickness(q):
    area = quad(lambda s: np.sqrt((s - 1) * (q * q - s)) / s, 1, q * q)[0]
    return area / (2 * np.pi * q)


q_corner = brentq(lambda q: thickness(q) - t_rel, 1.01, 50)
corner_integral = quad(
    lambda s: (np.sqrt((1 - s) * (1 - s / q_corner ** 2)) - 1) / s, 0, 1)[0]
thick_term = np.log(q_corner) - corner_integral - 1
thick_closed = np.log(1 + t_rel) + t_rel * np.log(1 + 1 / t_rel)
assert abs(thick_term - thick_closed) < 1e-6
F_thickness = kappa / np.pi * thick_term

# Air outside the film, and a dot above a large ground plane
F_film = love_fraction(kappa, eps_r)
assert F_love / eps_r < F_film < F_love
F_dot = love_fraction(2 * kappa)
F_dot_film = love_fraction(2 * kappa, eps_r)
assert F_dot / eps_r < F_dot_film < F_dot

# Capacitances and remaining neglected effects
a, d = a_um * 1e-6, d_um * 1e-6
C_ideal = sc.epsilon_0 * eps_r * np.pi * a ** 2 / d
fermi_energy = (sc.hbar ** 2 * (3 * np.pi ** 2 * electron_density) ** (2 / 3)
                / (2 * sc.m_e))
screening = np.sqrt(2 * sc.epsilon_0 * fermi_energy
                    / (3 * sc.e ** 2 * electron_density))
F_screening = -2 * eps_r * screening / d
F_radius = (1 + radius_error_um / a_um) ** 2 - 1
field_MVcm = bias_V / d / 1e8
assert field_MVcm < 0.01 * breakdown_MVcm

print(f"plate radius a = {a_um:.1f} um")
print(f"plate separation d = {d_um:.1f} um")
print(f"relative permittivity (rough, SiO2) = {eps_r:.1f}")
print(f"d/(pi a) = {kappa / np.pi:.7f}")
print(f"16 pi a/d = {16 * np.pi / kappa:.2f}")
print(f"ln(16 pi a/d) = {np.log(16 * np.pi / kappa):.4f}")
print(f"fringing fraction, Kirchhoff = {100 * F:.3f} %")
print(f"  part on inner faces = {100 * kappa / np.pi:.3f} %")
print(f"  part on outer faces = {100 * (F - kappa / np.pi):.3f} %")
print(f"fringing fraction, Love equation = {100 * F_love:.3f} %")
print(f"fringing fraction, charged rings = {100 * F_ring:.3f} %")
print(f"ideal capacitance = {C_ideal * 1e15:.2f} fF")
print(f"fringing capacitance, Kirchhoff = {C_ideal * F * 1e15:.2f} fF")
print(f"total capacitance, Kirchhoff = {C_ideal * (1 + F) * 1e15:.2f} fF")
print(f"permittivity inferred without fringing (balanced drive) = {eps_r * (1 + F):.3f}")
for kap, rem in zip(kappas, remainders):
    print(f"d/a = {kap:.2f}: Love minus Kirchhoff = {100 * rem:.4f} %")
print(f"outer-face field at r=a/2, formula = {field_formula:.5f} V/a")
print(f"outer-face field at r=a/2, Hankel = {field_hankel:.5f} V/a")
print(f"outer charge, delta=1e-4 a, integral = {outer_numeric:.4f} eps V a")
print(f"outer charge, delta=1e-4 a, formula = {outer_formula:.4f} eps V a")
print(f"metal thickness t = {t_um:.1f} um")
print(f"thickness term in the bracket = {thick_term:.4f}")
print(f"thickness adds at leading order = {100 * F_thickness:.3f} % of ideal C")
print(f"film with air outside: fringing = {100 * F_film:.3f} %")
print(f"film with air outside: lower bound = {100 * F_love / eps_r:.3f} %")
print(f"dot over ground plane, homogeneous = {100 * F_dot:.3f} %")
print(f"dot over ground plane, film and air = {100 * F_dot_film:.3f} %")
print(f"radius error assumed = {radius_error_um:.1f} um")
print(f"radius error changes ideal C by = {100 * F_radius:.3f} %")
print(f"electron density (rough, Al) = {electron_density:.1e} m^-3")
print(f"Thomas-Fermi screening length = {screening * 1e9:.4f} nm")
print(f"Thomas-Fermi field penetration changes C by = {100 * F_screening:.3f} %")
print(f"test bias = {bias_V:.1f} V")
print(f"field at test bias, away from the rim = {field_MVcm:.3f} MV/cm")
print(f"breakdown field (rough, SiO2) = {breakdown_MVcm:.0f} MV/cm")
print("all tests passed")
```

It prints:

```
plate radius a = 50.0 um
plate separation d = 1.0 um
relative permittivity (rough, SiO2) = 3.9
d/(pi a) = 0.0063662
16 pi a/d = 2513.27
ln(16 pi a/d) = 7.8293
fringing fraction, Kirchhoff = 4.348 %
  part on inner faces = 0.637 %
  part on outer faces = 3.711 %
fringing fraction, Love equation = 4.408 %
fringing fraction, charged rings = 4.408 %
ideal capacitance = 271.21 fF
fringing capacitance, Kirchhoff = 11.79 fF
total capacitance, Kirchhoff = 283.00 fF
permittivity inferred without fringing (balanced drive) = 4.070
d/a = 0.08: Love minus Kirchhoff = 0.6486 %
d/a = 0.04: Love minus Kirchhoff = 0.1995 %
d/a = 0.02: Love minus Kirchhoff = 0.0603 %
d/a = 0.01: Love minus Kirchhoff = 0.0179 %
outer-face field at r=a/2, formula = 0.62281 V/a
outer-face field at r=a/2, Hankel = 0.62260 V/a
outer charge, delta=1e-4 a, integral = 9.2893 eps V a
outer charge, delta=1e-4 a, formula = 9.2898 eps V a
metal thickness t = 0.2 um
thickness term in the bracket = 0.5407
thickness adds at leading order = 0.344 % of ideal C
film with air outside: fringing = 1.848 %
film with air outside: lower bound = 1.130 %
dot over ground plane, homogeneous = 8.012 %
dot over ground plane, film and air = 3.486 %
radius error assumed = 0.1 um
radius error changes ideal C by = 0.400 %
electron density (rough, Al) = 1.8e+29 m^-3
Thomas-Fermi screening length = 0.0488 nm
Thomas-Fermi field penetration changes C by = -0.038 %
test bias = 1.0 V
field at test bias, away from the rim = 0.010 MV/cm
breakdown field (rough, SiO2) = 10 MV/cm
all tests passed
```
